# The muffin-tin zero and the Fourier coefficient V(0): a numerical check

```python
"""Muffin-tin zero versus the G = 0 coefficient of the interstitial potential.

Result under test: the average of V over the interstitial region is
    sum_G V(G) Theta(-G) / Theta(0),
whatever smooth continuation of V is used inside the spheres, while V(G=0)
depends on that continuation.
Model: point ions of charge Z on a simple cubic lattice (constant a), uniform
neutralizing background, spheres of radius R. V is the potential energy of an
electron in hartree; lengths are in bohr. Theta is 1 between the spheres and
0 inside. The true potential has zero cell average. Continuation n replaces
each ion by a density proportional to (1 - r^2/R^2)^n with the same charge.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.special import erfc, factorial2, spherical_jn

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a, R, Z = 6.0, 2.4, 1.0
orders = (2, 4, 8)
omega = a**3
fill = 4 * np.pi * R**3 / (3 * omega)
theta0 = 1 - fill
omega_I = omega * theta0
b = 2 * np.pi / a


def integer_grid(m):
    line = np.arange(-m, m + 1)
    return np.array(np.meshgrid(line, line, line, indexing="ij")).reshape(3, -1).T


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# Ewald potential: the reference that knows nothing of spheres or continuations
alpha = np.sqrt(np.pi) / a
near = integer_grid(4)
near_nonzero = near[np.any(near != 0, axis=1)]
g_ewald = b * near_nonzero
g2_ewald = np.sum(g_ewald**2, axis=1)
w_ewald = 4 * np.pi / omega * np.exp(-g2_ewald / (4 * alpha**2)) / g2_ewald
background = np.pi / (alpha**2 * omega)


def ewald(points):
    result = np.empty(len(points))
    for start in range(0, len(points), 512):
        p = points[start:start + 512]
        d = np.linalg.norm(p[:, None, :] - a * near[None, :, :], axis=2)
        short = np.sum(erfc(alpha * d) / d, axis=1)
        result[start:start + 512] = -Z * (
            short + np.cos(p @ g_ewald.T) @ w_ewald - background)
    return result


d_site = a * np.linalg.norm(near_nonzero, axis=1)
site_potential = -Z * (np.sum(erfc(alpha * d_site) / d_site) + np.sum(w_ewald)
                       - background - 2 * alpha / np.sqrt(np.pi))


def v_spherical(r):
    return -Z / r + site_potential - 2 * np.pi * Z * r**2 / (3 * omega)


# Direct interstitial average: 24 equal pieces of the cube outside the sphere
half = a / 2
u, wu = gauss(0, 1, 16)
points, weights = [], []
for ui, wi in zip(u, wu):
    for vj, wj in zip(u, wu):
        t, wt = gauss(R / (half * np.sqrt(1 + ui**2 + vj**2)), 1, 16)
        points.append(half * t[:, None] * np.array([1, ui, vj]))
        weights.append(24 * half**3 * wi * wj * wt * t**2)
points, weights = np.concatenate(points), np.concatenate(weights)
assert abs(weights.sum() - omega_I) < 1e-6
v_points = ewald(points)
average_direct = weights @ v_points / omega_I
rms = np.sqrt(weights @ (v_points - average_direct)**2 / omega_I)

# Closed form from the zero cell average and the spherical part in the sphere
average_closed = -(-2 * np.pi * Z * R**2 + site_potential * 4 * np.pi * R**3 / 3
                   - 8 * np.pi**2 * Z * R**5 / (15 * omega)) / omega_I
assert abs(average_direct - average_closed) < 1e-6

# Plane-wave coefficients, tabulated by the squared integer index of G
cut = 40
m_all = integer_grid(cut)
m2_all = np.sum(m_all**2, axis=1)
keep = (m2_all <= cut**2) & (m2_all > 0)
m_all, m2_all = m_all[keep], m2_all[keep]
multiplicity = np.bincount(m2_all, minlength=cut**2 + 1)
g_shell = b * np.sqrt(np.arange(1, cut**2 + 1))
x_shell = g_shell * R
theta = np.concatenate(([theta0], -3 * fill * spherical_jn(1, x_shell) / x_shell))


def coefficients(n):
    form = factorial2(2 * n + 3) * spherical_jn(n + 1, x_shell) / x_shell**(n + 1)
    v0 = 2 * np.pi * Z * R**2 / ((2 * n + 5) * omega)
    return np.concatenate(([v0], -4 * np.pi * Z * form / (omega * g_shell**2)))


def cell_average_from_poisson(n):
    """Cell average of continuation n, from its radial electrostatic potential."""
    r, wr = gauss(0, R, 40)
    x, wx = gauss(0, 1, 40)
    density = lambda s: (1 - s**2 / R**2)**n
    norm = np.sum(wr * 4 * np.pi * r**2 * density(r))
    s_in = r[:, None] * x
    enclosed = r * (4 * np.pi * s_in**2 * density(s_in) @ wx)
    s_out = r[:, None] + (R - r)[:, None] * x
    outer = (R - r) * (4 * np.pi * s_out * density(s_out) @ wx)
    smeared = (enclosed / r + outer) / norm
    return Z * np.sum(wr * 4 * np.pi * r**2 * (1 / r - smeared)) / omega


probes = np.array([[3.0, 3.0, 3.0], [3.0, 0.0, 0.0], [2.0, 1.5, 1.2]])
v_probes = ewald(probes)
phases = [np.cos(b * (m_all @ p)) for p in probes]
j0_edge = np.concatenate(([1.0], np.sin(x_shell) / x_shell))
count = multiplicity.copy()
count[0] = 1
low = 4
rows = []
for n in orders:
    c = coefficients(n)
    assert abs(c[0] - cell_average_from_poisson(n)) < 1e-10
    for phase, exact in zip(phases, v_probes):
        # tolerance: tail of the plane-wave series for the smallest n
        assert abs(c[0] + c[m2_all] @ phase - exact) < 2e-5
    average = np.sum(count * c * theta) / theta0
    assert abs(average - average_direct) < 1e-6
    edge = np.sum(count * c * j0_edge)
    assert abs(edge - v_spherical(R)) < 2e-5
    part = slice(0, low**2 + 1)
    average_low = np.sum((count * c * theta)[part]) / theta0
    centre = np.sum(count * c)
    rows.append((n, c[0], centre, average, average_low - average, average - c[0],
                 edge - c[0]))
v0_values = [row[1] for row in rows]
assert min(abs(np.diff(v0_values))) > 1e-3
assert min(abs(np.diff([row[2] for row in rows]))) > 1e-2

# Off-centre sphere and a potential without inversion symmetry about it
tau = a * np.array([0.15, 0.30, 0.05])
shift, amp_cos, amp_sin = 0.3, 0.1, 0.2
g1, g2 = b * np.array([1, 0, 0]), b * np.array([1, 1, 0])
r, wr = gauss(0, R, 20)
z, wz = gauss(-1, 1, 20)
phi = 2 * np.pi * np.arange(40) / 40
rr, zz, pp = np.meshgrid(r, z, phi, indexing="ij")
rho = rr * np.sqrt(1 - zz**2)
xyz = np.stack([rho * np.cos(pp), rho * np.sin(pp), rr * zz], axis=-1) + tau
v_test = shift + amp_cos * np.cos(xyz @ g1) + amp_sin * np.sin(xyz @ g2)
in_sphere = np.einsum("i,j,ijk->", wr * r**2, wz, v_test) * 2 * np.pi / 40
phase_direct = (omega * shift - in_sphere) / omega_I


def theta_off(g):
    x = np.linalg.norm(g) * R
    return -3 * fill * spherical_jn(1, x) / x * np.exp(-1j * g @ tau)


terms = [(g1, amp_cos / 2), (-g1, amp_cos / 2),
         (g2, amp_sin / 2j), (-g2, -amp_sin / 2j)]
phase_right = shift + sum(v * theta_off(-g) for g, v in terms).real / theta0
phase_wrong = shift + sum(v * theta_off(g) for g, v in terms).real / theta0
assert abs(phase_right - phase_direct) < 1e-9
assert abs(phase_wrong - phase_direct) > 1e-3

# Lowest state at Gamma: full potential and muffin-tin potentials
r_mt, w_mt = gauss(0, R, 80)


def gamma_states(m2_max):
    m = integer_grid(int(np.sqrt(m2_max)) + 1)
    m = m[np.sum(m**2, axis=1) <= m2_max]
    m2 = np.sum(m**2, axis=1)
    diff2 = m2[:, None] + m2[None, :] - 2 * m @ m.T
    q = b * np.sqrt(np.arange(diff2.max() + 1))
    kinetic = np.diag(0.5 * b**2 * m2)
    full = np.zeros(len(q))
    full[1:] = -4 * np.pi * Z / (omega * q[1:]**2)
    sphere = np.sinc(np.outer(q, r_mt) / np.pi) @ (
        4 * np.pi * w_mt * r_mt**2 * v_spherical(r_mt)) / omega
    step_matrix = theta[diff2]

    def lowest(h):
        e, vec = eigh(h, subset_by_index=[0, 0])
        return e[0], vec[:, 0]

    def muffin(const):
        """Energy and interstitial weight for a given interstitial constant."""
        e, vec = lowest(kinetic + sphere[diff2] + const * step_matrix)
        return e, vec @ step_matrix @ vec

    e_full = lowest(kinetic + full[diff2])[0]
    e_avg, weight = muffin(average_direct)
    e_v0, weight_v0 = zip(*[muffin(v0) for v0 in v0_values])
    delta = 1e-3
    slope = (muffin(average_direct + delta)[0]
             - muffin(average_direct - delta)[0]) / (2 * delta)
    assert abs(slope - weight) < 1e-5
    # Finite shift between two choices of V(0): the weight varies with the
    # constant, so the mean slope belongs to the interval it is taken over
    mean_slope = (e_v0[0] - e_v0[-1]) / (v0_values[0] - v0_values[-1])
    weight_mid = muffin((v0_values[0] + v0_values[-1]) / 2)[1]
    assert weight_v0[0] < mean_slope < weight_v0[-1]
    # tolerance: midpoint rule over an interval of about 0.01 hartree
    assert abs(mean_slope - weight_mid) < 2e-4
    return len(m), e_full, e_avg, weight, weight_mid, e_v0


band_results = [gamma_states(m2_max) for m2_max in (18, 30)]

print(f"lattice constant a = {a:.1f} bohr, sphere radius R = {R:.1f} bohr, Z = {Z:.0f}")
print(f"cell volume = {omega:.3f} bohr^3, interstitial volume = {omega_I:.3f} bohr^3")
print(f"Theta(0) = {theta0:.6f}")
print(f"Theta(G) on first shell = {theta[1]:.6f}")
print(f"site potential C = {site_potential:.6f} hartree")
print(f"spherical potential at sphere edge = {v_spherical(R):.6f} hartree")
print(f"interstitial average, quadrature = {average_direct:.6f} hartree")
print(f"interstitial average, closed form = {average_closed:.6f} hartree")
print(f"interstitial average = {average_direct * HARTREE_EV:.4f} eV")
print(f"rms variation of V in interstitial = {rms:.6f} hartree")
for p, v in zip(probes, v_probes):
    print(f"V at ({p[0]:.1f}, {p[1]:.1f}, {p[2]:.1f}) bohr = {v:.6f} hartree")
print(f"G sums use integer index up to {cut}; low cutoff is {low}")
for n, v0, centre, average, err, avg_zero, edge_zero in rows:
    print(f"n = {n}: V(0) = {v0:.6f} hartree, V at nucleus = {centre:.5f} hartree")
    print(f"  G-sum average = {average:.6f} hartree, low-cutoff error = {err:.1e} hartree")
    print(f"  average minus V(0) = {avg_zero:.6f} hartree = {avg_zero * HARTREE_EV:.4f} eV")
    print(f"  with V(0) set to 0: average {avg_zero:.6f}, edge {edge_zero:.6f} hartree")
    print(f"  average minus edge = {avg_zero - edge_zero:.5f} hartree")
print(f"off-centre sphere at {tau[0]:.1f}, {tau[1]:.1f}, {tau[2]:.1f} bohr")
print(f"  V = {shift} + {amp_cos} cos(G1.r) + {amp_sin} sin(G2.r) hartree")
print("  G1 = (2 pi/a)(1,0,0), G2 = (2 pi/a)(1,1,0)")
print(f"  quadrature = {phase_direct:.6f} hartree")
print(f"  with Theta(-G) = {phase_right:.6f}, with Theta(G) = {phase_wrong:.6f} hartree")
for size, e_full, e_avg, weight, weight_mid, e_v0 in band_results:
    print(f"Gamma state, {size} plane waves: full potential {e_full:.5f} hartree")
    print(f"  muffin-tin, constant = average: {e_avg:.5f} hartree")
    print(f"  interstitial weight, constant = average: {weight:.5f}")
    print(f"  interstitial weight, midway between V(0) of n = 2 and 8: {weight_mid:.5f}")
    for n, e in zip(orders, e_v0):
        print(f"  constant = V(0), n = {n}: {e:.5f}, minus full {e - e_full:.5f} hartree")
    print(f"  average case minus full = {e_avg - e_full:.5f} hartree")
print("every check passed")
```

Printed output:

```
lattice constant a = 6.0 bohr, sphere radius R = 2.4 bohr, Z = 1
cell volume = 216.000 bohr^3, interstitial volume = 158.094 bohr^3
Theta(0) = 0.731917
Theta(G) on first shell = -0.132785
site potential C = 0.472883 hartree
spherical potential at sphere edge = 0.000366 hartree
interstitial average, quadrature = 0.067991 hartree
interstitial average, closed form = 0.067991 hartree
interstitial average = 1.8501 eV
rms variation of V in interstitial = 0.033351 hartree
V at (3.0, 3.0, 3.0) bohr = 0.133656 hartree
V at (3.0, 0.0, 0.0) bohr = 0.015989 hartree
V at (2.0, 1.5, 1.2) bohr = 0.048967 hartree
G sums use integer index up to 40; low cutoff is 4
n = 2: V(0) = 0.018617 hartree, V at nucleus = -0.43858 hartree
  G-sum average = 0.067991 hartree, low-cutoff error = 1.9e-05 hartree
  average minus V(0) = 0.049374 hartree = 1.3435 eV
  with V(0) set to 0: average 0.049374, edge -0.018251 hartree
  average minus edge = 0.06762 hartree
n = 4: V(0) = 0.012889 hartree, V at nucleus = -0.65505 hartree
  G-sum average = 0.067991 hartree, low-cutoff error = -6.6e-07 hartree
  average minus V(0) = 0.055102 hartree = 1.4994 eV
  with V(0) set to 0: average 0.055102, edge -0.012523 hartree
  average minus edge = 0.06762 hartree
n = 8: V(0) = 0.007979 hartree, V at nucleus = -0.99543 hartree
  G-sum average = 0.067991 hartree, low-cutoff error = -1.3e-05 hartree
  average minus V(0) = 0.060012 hartree = 1.6330 eV
  with V(0) set to 0: average 0.060012, edge -0.007613 hartree
  average minus edge = 0.06762 hartree
off-centre sphere at 0.9, 1.8, 0.3 bohr
  V = 0.3 + 0.1 cos(G1.r) + 0.2 sin(G2.r) hartree
  G1 = (2 pi/a)(1,0,0), G2 = (2 pi/a)(1,1,0)
  quadrature = 0.285019 hartree
  with Theta(-G) = 0.285019, with Theta(G) = 0.293654 hartree
Gamma state, 341 plane waves: full potential -0.10534 hartree
  muffin-tin, constant = average: -0.10151 hartree
  interstitial weight, constant = average: 0.32587
  interstitial weight, midway between V(0) of n = 2 and 8: 0.37389
  constant = V(0), n = 2: -0.11865, minus full -0.01332 hartree
  constant = V(0), n = 4: -0.12078, minus full -0.01544 hartree
  constant = V(0), n = 8: -0.12263, minus full -0.01729 hartree
  average case minus full = 0.00382 hartree
Gamma state, 739 plane waves: full potential -0.10928 hartree
  muffin-tin, constant = average: -0.10541 hartree
  interstitial weight, constant = average: 0.31908
  interstitial weight, midway between V(0) of n = 2 and 8: 0.36668
  constant = V(0), n = 2: -0.12220, minus full -0.01292 hartree
  constant = V(0), n = 4: -0.12429, minus full -0.01501 hartree
  constant = V(0), n = 8: -0.12610, minus full -0.01682 hartree
  average case minus full = 0.00387 hartree
every check passed
```
